# Ideality Factor 2/3 of an Auger-Limited Silicon Diode: a numerical check

```python
"""
Result under test: a neutral, uniform, nondegenerate silicon base at high
injection, limited by bulk Auger recombination, has local ideality factor
    m = (q/kT) dV/d(ln J) = 2/3
when qV is the quasi-Fermi-level splitting.
Symbols: n, p electron and hole densities; ni intrinsic density;
N donors minus acceptors; Cn, Cp Auger coefficients (eeh, ehh), C = Cn + Cp;
W base thickness; J recombination current density; Vt = kT/q; v = V/Vt.
Units: cm, s, V, A. Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

q = constants.e
T = 300.0
Vt = constants.k * T / q
eps = 11.7 * constants.epsilon_0 * 1e-2       # F/cm
ni = 1.0e10
Cn, Cp = 1.0e-30, 0.3e-30
C = Cn + Cp
W = 80e-4
N_example = 1.0e15
V_example = 0.83
band_density = 3.0e19                         # both bands
mobility_n, mobility_p = 800.0, 300.0
radiative_B = 5.0e-15
trap_lifetime = 5.0e-3
surface_J0 = 2.0e-15
auger_density_power = -0.1
gap_at_zero_T = 1.2                           # linear extrapolation, eV


# ---- Carrier densities from a numerical solution of neutrality ----
def carriers(V, N):
    half = ni * np.exp(V / (2 * Vt))
    shift = brentq(lambda s: 2 * half * np.sinh(s) - N, -40, 40,
                   xtol=1e-14, rtol=1e-14)
    return half * np.exp(shift), half * np.exp(-shift)


def auger_current(V, N):
    n, p = carriers(V, N)
    return q * W * (Cn * n + Cp * p) * (n * p - ni**2)


def numerical_ideality(V, N, h=1e-3):
    up = auger_current(V + h * Vt, N)
    down = auger_current(V - h * Vt, N)
    return 2 * h / np.log(up / down)


def formula_ideality(V, N):
    product = ni**2 * np.exp(V / Vt)
    root = np.sqrt(N**2 / 4 + product)
    # The larger density is formed first to avoid cancellation.
    major = abs(N) / 2 + root
    minor = product / major
    x = major / minor if N >= 0 else minor / major
    return 1 / (1 / (1 - np.exp(-V / Vt)) + C / (C + Cn * x + Cp / x))


for doping in (-1e15, 0.0, 1e15):
    for voltage in (0.02, 0.45, 0.60, 0.70, 0.83):
        assert abs(numerical_ideality(voltage, doping)
                   - formula_ideality(voltage, doping)) < 1e-5

m_limit = numerical_ideality(V_example, 0.0)
assert abs(m_limit - 2 / 3) < 1e-6
assert abs(numerical_ideality(0.40, 1e15) - 1) < 0.01

n0, p0 = carriers(V_example, N_example)
J_example = auger_current(V_example, N_example)
J_limit = q * W * C * ni**3 * np.exp(1.5 * V_example / Vt)
assert abs(J_example / J_limit - 1) < 0.02
m_example = numerical_ideality(V_example, N_example)
doping_correction = (2 / 3) * (Cn - Cp) / (6 * C) * N_example / p0
assert abs((m_example - 2 / 3) / doping_correction - 1) < 0.05

V_tenth = brentq(lambda V: auger_current(V, N_example) - J_example / 10,
                 0.6, V_example)
decade_step = V_example - V_tenth
assert abs(decade_step / (2 / 3 * Vt * np.log(10)) - 1) < 0.01

minimum = minimize_scalar(lambda V: numerical_ideality(V, -N_example),
                          bounds=(0.5, 0.8), method="bounded")
m_minimum = 1 / (1 + C / (np.sqrt(Cn) + np.sqrt(Cp))**2)
assert abs(minimum.fun - m_minimum) < 1e-5
n_min, p_min = carriers(minimum.x, -N_example)
assert abs(n_min / p_min / np.sqrt(Cp / Cn) - 1) < 0.02


# ---- Nonuniform base: D n'' = C n^3, one passive face ----
def scaled_profile(z):
    sol = solve_ivp(lambda s, y: [y[1], y[0]**3], (0, z), [1.0, 0.0],
                    method="DOP853", rtol=1e-12, atol=1e-14)
    return sol.y[:, -1]


def diffusion_ideality(z, h=1e-4):
    logs = []
    for point in (z * (1 - h), z * (1 + h)):
        density, slope = scaled_profile(point)
        logs.append((np.log(point * density), np.log(point**2 * slope)))
    return 2 * (logs[1][0] - logs[0][0]) / (logs[1][1] - logs[0][1])


def scaled_length(thickness_over_L):
    return brentq(lambda z: z * scaled_profile(z)[0] - thickness_over_L,
                  1e-3, 1.5)


thin = 0.05
thin_excess = diffusion_ideality(scaled_length(thin)) / (2 / 3) - 1
assert abs(thin_excess / (2 * thin**2 / 3) - 1) < 0.03
z_thick = 1.80
thick_ratio = z_thick * scaled_profile(z_thick)[0]
m_thick = diffusion_ideality(z_thick)
assert abs(m_thick - 1) < 0.02

n_high = ni * np.exp(V_example / (2 * Vt))
Dn, Dp = mobility_n * Vt, mobility_p * Vt
D = 2 * Dn * Dp / (Dn + Dp)
auger_lifetime = 1 / (C * n_high**2)
L = np.sqrt(D * auger_lifetime)
z_example = scaled_length(W / L)
density_drop = 1 - 1 / scaled_profile(z_example)[0]
m_diffusion = diffusion_ideality(z_example)
assert m_diffusion > 2 / 3


# ---- Degeneracy from Fermi-Dirac quadrature ----
def fermi_density(eta):
    value = quad(lambda t: 2 * t**2 / (1 + np.exp(t**2 - eta)), 0, 12,
                 epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    return 2 / np.sqrt(np.pi) * value


def reduced_level(u):
    return brentq(lambda eta: fermi_density(eta) - u, -12, 6, xtol=1e-12)


def degenerate_ideality(u, h=1e-2):
    rise = reduced_level(u * np.exp(h)) - reduced_level(u * np.exp(-h))
    return (2 / 3) * rise / (2 * h)


u_example = n_high / band_density
m_degeneracy = degenerate_ideality(u_example)
assert abs(m_degeneracy - (2 / 3) * (1 + u_example / np.sqrt(8))) < 1e-5
m_at_band_density = degenerate_ideality(1.0)
assert m_at_band_density > 0.8


# ---- Gap narrowing: classical screening of mobile carriers ----
def inverse_screening_length(total):
    return np.sqrt(q * total / (eps * Vt))


def narrowing(n):
    return q * inverse_screening_length(2 * n) / (4 * np.pi * eps)


def charging_energy_density(total):
    """Free-energy density divided by q, from charging all carriers together."""
    kappa = inverse_screening_length(total)

    def site_potential(fraction):
        # Potential at a carrier made by its screening cloud; s = r/length.
        cloud = quad(lambda s: np.exp(-s), 0, np.inf)[0]
        return -fraction * q * fraction * kappa * cloud / (4 * np.pi * eps)
    return total * quad(site_potential, 0, 1)[0]


step = 1e-4 * 2 * n_high
pair_shift = 2 * (charging_energy_density(2 * n_high + step)
                  - charging_energy_density(2 * n_high - step)) / (2 * step)
assert abs(-pair_shift / narrowing(n_high) - 1) < 1e-5


# ---- Neglected effects at the example's density, with n = p ----
def voltage_and_current(n, effects):
    v = 2 * np.log(n / ni)
    if "degeneracy" in effects:
        v += 2 * n / (np.sqrt(8) * band_density)
    if "narrowing" in effects:
        v -= narrowing(n) / Vt
    J = q * W * C * n**3
    if "density-dependent C" in effects:
        J *= (n / n_high)**auger_density_power
    if "radiative" in effects:
        J += q * W * radiative_B * n**2
    if "traps" in effects:
        J += q * W * n / trap_lifetime
    if "surfaces" in effects:
        J += surface_J0 * np.exp(v)
    if "resistance" in effects:
        v += J * W / (q * n * (mobility_n + mobility_p)) / Vt
    return v, J


def ideality_with(effects, h=1e-3):
    v_up, J_up = voltage_and_current(n_high * np.exp(h), effects)
    v_down, J_down = voltage_and_current(n_high * np.exp(-h), effects)
    return (v_up - v_down) / np.log(J_up / J_down)


effect_names = ["surfaces", "radiative", "traps", "density-dependent C",
                "resistance", "degeneracy", "narrowing"]
single = {name: ideality_with([name]) for name in effect_names}
m_combined = ideality_with(effect_names)
assert abs(ideality_with([]) - 2 / 3) < 1e-9
for name in effect_names:
    if name == "narrowing":
        assert single[name] < 2 / 3
    else:
        assert single[name] > 2 / 3
assert abs(single["degeneracy"] - m_degeneracy) < 1e-5
assert abs(single["narrowing"]
           - (2 - narrowing(n_high) / (2 * Vt)) / 3) < 1e-6

J_auger = q * W * C * n_high**3
J_surface = surface_J0 * (n_high / ni)**2
J_radiative = q * W * radiative_B * n_high**2
J_traps = q * W * n_high / trap_lifetime
mean_power = ((3 * J_auger + 2 * J_surface + 2 * J_radiative + J_traps)
              / (J_auger + J_surface + J_radiative + J_traps))
m_channels = ideality_with(["surfaces", "radiative", "traps"])
assert abs(m_channels - 2 / mean_power) < 1e-5
ohmic_drop = J_auger * W / (q * n_high * (mobility_n + mobility_p))


# ---- Heating at fixed carrier density ----
def voltage_at_temperature(temp):
    thermal = constants.k * temp / q
    log_ni = (np.log(ni) + 1.5 * np.log(temp / T)
              - gap_at_zero_T / 2 * (1 / thermal - 1 / Vt))
    return 2 * thermal * (np.log(n_high) - log_ni)


dVdT = (voltage_at_temperature(T + 0.1)
        - voltage_at_temperature(T - 0.1)) / 0.2
assert abs(dVdT / ((V_example - gap_at_zero_T - 3 * Vt) / T) - 1) < 1e-4
m_shift_heating = dVdT / (Vt * np.log(10))

# ---- Printed results ----
print(f"T = {T:.0f} K, kT/q = {Vt*1e3:.3f} mV")
print(f"ni = {ni:.1e} cm^-3, N = {N_example:.1e} cm^-3")
print(f"Cn = {Cn:.1e}, Cp = {Cp:.1e}, C = {C:.1e} cm^6/s")
print(f"W = {W*1e4:.0f} um, V = {V_example:.2f} V, v = {V_example/Vt:.3f}")
print(f"n = {n0:.3e}, p = {p0:.3e} cm^-3")
print(f"high-injection density ni exp(v/2) = {n_high:.3e} cm^-3")
print(f"Auger lifetime = {auger_lifetime*1e6:.1f} us")
print(f"J, neutrality solved = {J_example:.4f} A/cm^2")
print(f"J, high-injection law = {J_limit:.4f} A/cm^2")
print(f"m, undoped base = {m_limit:.6f}")
print(f"m, n-type example = {m_example:.6f}")
print(f"first-order doping correction to m = {doping_correction:.2e}")
print(f"voltage at J/10 = {V_tenth:.4f} V")
print(f"step per decade: computed = {decade_step*1e3:.2f} mV")
print(f"step per decade: m=2/3 {2/3*Vt*np.log(10)*1e3:.2f} mV, "
      f"m=1 {Vt*np.log(10)*1e3:.2f} mV")
print("V (V), p (cm^-3) n-type, m n-type, m p-type:")
for voltage in (0.45, 0.55, 0.60, 0.65, 0.70, 0.75, 0.83):
    print(f"  {voltage:.2f}  {carriers(voltage, N_example)[1]:.2e}  "
          f"{numerical_ideality(voltage, N_example):.4f}  "
          f"{numerical_ideality(voltage, -N_example):.4f}")
print(f"p-type local minimum m = {minimum.fun:.4f} at {minimum.x:.3f} V")
print(f"n/p at this minimum = {n_min/p_min:.3f}")
print(f"mobilities n, p = {mobility_n:.0f}, {mobility_p:.0f} cm^2/Vs")
print(f"ambipolar D = {D:.2f} cm^2/s, L = {L*1e4:.0f} um")
print(f"W/L = {W/L:.3f}, density drop = {density_drop*100:.2f} %")
print(f"m with nonuniform density = {m_diffusion:.4f}")
print(f"thick base: W/L = {thick_ratio:.1f}, m = {m_thick:.4f}")
print(f"band densities = {band_density:.1e} cm^-3")
print(f"m at n = band density = {m_at_band_density:.4f}")
print(f"surface J0 = {surface_J0*1e15:.1f} fA/cm^2")
print(f"radiative B = {radiative_B:.1e} cm^3/s")
print(f"trap lifetime = {trap_lifetime*1e3:.1f} ms")
print(f"density power of C = {auger_density_power:.1f}")
print(f"surface/Auger current = {J_surface/J_auger*100:.2f} %")
print(f"radiative/Auger current = {J_radiative/J_auger*100:.2f} %")
print(f"trap/Auger current = {J_traps/J_auger*100:.2f} %")
print(f"relative permittivity = {eps/(constants.epsilon_0*1e-2):.1f}")
print(f"screening length = {1e7/inverse_screening_length(2*n_high):.2f} nm")
print(f"classical gap narrowing = {narrowing(n_high)*1e3:.2f} meV")
print(f"resistive drop = {ohmic_drop*1e3:.3f} mV")
print("m with one neglected effect, at fixed density:")
for name in effect_names:
    print(f"  {name}: {single[name]:.4f}")
print(f"m, surfaces + radiative + traps = {m_channels:.4f}")
print(f"m, all seven effects, uniform base = {m_combined:.4f}")
print(f"zero-T extrapolated gap = {gap_at_zero_T:.2f} eV")
print(f"dV/dT at fixed density = {dVdT*1e3:.3f} mV/K")
print(f"m shift per K of heating per decade = {m_shift_heating:.4f}")
print("all tests passed")
```

It prints:

```
T = 300 K, kT/q = 25.852 mV
ni = 1.0e+10 cm^-3, N = 1.0e+15 cm^-3
Cn = 1.0e-30, Cp = 3.0e-31, C = 1.3e-30 cm^6/s
W = 80 um, V = 0.83 V, v = 32.106
n = 9.419e+16, p = 9.319e+16 cm^-3
high-injection density ni exp(v/2) = 9.369e+16 cm^-3
Auger lifetime = 87.6 us
J, neutrality solved = 1.3743 A/cm^2
J, high-injection law = 1.3703 A/cm^2
m, undoped base = 0.666667
m, n-type example = 0.667310
first-order doping correction to m = 6.42e-04
voltage at J/10 = 0.7903 V
step per decade: computed = 39.74 mV
step per decade: m=2/3 39.68 mV, m=1 59.53 mV
V (V), p (cm^-3) n-type, m n-type, m p-type:
  0.45  3.61e+12  0.9954  0.9849
  0.55  1.51e+14  0.8734  0.7410
  0.60  7.05e+14  0.7472  0.6523
  0.65  2.43e+15  0.6923  0.6516
  0.70  7.10e+15  0.6753  0.6596
  0.75  1.94e+16  0.6698  0.6638
  0.83  9.32e+16  0.6673  0.6660
p-type local minimum m = 0.6482 at 0.621 V
n/p at this minimum = 0.548
mobilities n, p = 800, 300 cm^2/Vs
ambipolar D = 11.28 cm^2/s, L = 314 um
W/L = 0.254, density drop = 3.00 %
m with nonuniform density = 0.6929
thick base: W/L = 47.1, m = 1.0000
band densities = 3.0e+19 cm^-3
m at n = band density = 0.8961
surface J0 = 2.0 fA/cm^2
radiative B = 5.0e-15 cm^3/s
trap lifetime = 5.0 ms
density power of C = -0.1
surface/Auger current = 12.81 %
radiative/Auger current = 4.11 %
trap/Auger current = 1.75 %
relative permittivity = 11.7
screening length = 9.44 nm
classical gap narrowing = 13.03 meV
resistive drop = 0.664 mV
m with one neglected effect, at fixed density:
  surfaces: 0.6929
  radiative: 0.6755
  traps: 0.6744
  density-dependent C: 0.6897
  resistance: 0.6838
  degeneracy: 0.6674
  narrowing: 0.5827
m, surfaces + radiative + traps = 0.7072
m, all seven effects, uniform base = 0.6528
zero-T extrapolated gap = 1.20 eV
dV/dT at fixed density = -1.492 mV/K
m shift per K of heating per decade = -0.0251
all tests passed
```
